# Stability-zone width of a resonator with a variable lens

## Result

A linear resonator has two end mirrors and, between them, a thin lens of variable dioptric power $p=1/f$. Let $w_3(p)$ be the radius of the fundamental Gaussian mode at the lens. If neither end mirror is imaged onto the lens plane and neither has its centre of curvature imaged there, then:

1. The resonator is stable in two zones of $p$, and both have the same width.
2. If $h_1\ne h_2$, with $h_1$ and $h_2$ defined below, $w_3$ has one stationary value inside each zone, a minimum $w_{30}$, which is the same in both zones.
3. The width of each zone is
$$\Delta\!\left(\frac1f\right)=\frac{2\lambda}{\pi w_{30}^2}.$$
4. If the two arms are equivalent in the sense $h_1=h_2$, the zones touch at one value of $p$. Together they span $4\lambda/(\pi w_{30}^2)$, and $w_{30}$ is the limit of $w_3$ at the joint.

**Symmetric flat-flat cavity.** With flat mirrors at equal distances $L$ from the lens, the zones are $0<p<1/L$ and $1/L<p<2/L$. They join at $p=1/L$, and
$$w_3^2=\frac{2\lambda L}{\pi\sqrt{pL\,(2-pL)}},\qquad w_{30}^2=\frac{2\lambda L}{\pi}.$$
Each zone has the width $1/L=2\lambda/(\pi w_{30}^2)$.

**Pump range.** Let the lens be a pumped laser rod of radius $a$ whose dioptric power is $p=\kappa P/(\pi a^2)$, with $P$ the pump power and $\kappa$ a constant of the material and the pumping. A zone at positive $p$ then corresponds to the pump range
$$\Delta P=\frac{2\lambda}{\kappa}\left(\frac{a}{w_{30}}\right)^2 .$$
If the resonator is designed so that $a/w_{30}$ stays fixed, $\Delta P$ does not depend on the rod radius.

## Conventions

The wavelength $\lambda$ is the vacuum wavelength, and the medium next to the lens has index 1. The radius $w$ is the distance at which the field amplitude falls to $1/e$ of its axial value. The complex beam parameter $q$ obeys
$$\frac1q=\frac1R-\frac{i\lambda}{\pi w^2},$$
with $R>0$ for a wavefront that diverges along the direction of travel. A thin lens changes $1/q$ to $1/q-p$.

A mirror of radius of curvature $R_i$ (positive if concave) acts as a lens of power $2/R_i$. It is replaced by a flat mirror with a lens of power $1/R_i$ directly before it, which the light passes twice. The path from the lens plane to flat mirror $i$ then has a real ray matrix
$$M_i=\begin{pmatrix}A_i&B_i\\C_i&D_i\end{pmatrix},\qquad A_iD_i-B_iC_i=1 .$$
The condition $B_i=0$ means that mirror $i$ is imaged onto the lens, and $D_i=0$ means that its centre of curvature is. Both are excluded. Define
$$\sigma_i=\frac1{B_iD_i},\quad h_i=\frac{|\sigma_i|}2,\quad \mu_i=\frac12\left(\frac{A_i}{B_i}+\frac{C_i}{D_i}\right),\quad p_c=\mu_1+\mu_2,\quad x=p-p_c .$$
Since $A_i/B_i-C_i/D_i=\sigma_i$, the numbers $A_i/B_i$ and $C_i/D_i$ lie at a distance $h_i$ on either side of $\mu_i$. The arms are numbered so that $h_1\ge h_2$.

For a flat mirror at distance $L_i$, $A_i=D_i=1$, $B_i=L_i$ and $C_i=0$, so $h_i=\mu_i=1/(2L_i)$.

In these terms both derivations prove that the zones are
$$h_1-h_2<|x|<h_1+h_2,$$
and that $w_{30}^2=\lambda/(\pi h_2)$.

## First derivation: matching wavefronts at the lens

This route constructs the modes directly. A zone is the set of lens powers for which a beam of finite radius fits both mirrors.

**Step 1: the beams that fit one mirror.** A beam retraces its path if its wavefront is flat on the flat mirror, where therefore $1/q=-i/z$ with some $z>0$. Let $u_i=1/q$ be its value at the lens plane, travelling towards mirror $i$. The transformation through $M_i$ gives
$$\frac{C_i+D_iu_i}{A_i+B_iu_i}=-\frac iz
\quad\Rightarrow\quad
u_i=-\frac{C_i+iA_i/z}{D_i+iB_i/z}.$$
Write $u_i=-c_i-is$, so that $s=\lambda/(\pi w_3^2)$. With $t=|B_i|/(|D_i|z)$, the real and imaginary parts are
$$c_i=\frac{C_i/D_i+t^2A_i/B_i}{1+t^2},\qquad s=\frac{|\sigma_i|\,t}{1+t^2}.$$
Subtracting $\mu_i$ from the first expression yields
$$c_i-\mu_i=\frac{\sigma_i}{2}\,\frac{t^2-1}{t^2+1}.$$
Because $(t^2-1)^2+4t^2=(t^2+1)^2$, it follows that
$$(c_i-\mu_i)^2+s^2=h_i^2 .$$
As $t$ runs from 0 to infinity, the point $(c_i,s)$ runs once along the semicircle of radius $h_i$ above the $c$ axis.

**Step 2: joining the arms.** The beam that returns from mirror 1 has the same wavefront as the outgoing one but the opposite direction, so its curvature at the lens is $+c_1$. Behind the lens the curvature is $c_1-p$, and it must equal $-c_2$. A thin lens leaves the radius unchanged, so both arms share one $s$. Hence
$$p=c_1+c_2,\qquad x=y_1+y_2,\qquad y_i=c_i-\mu_i=\pm\sqrt{h_i^2-s^2}.$$

**Step 3: unequal arms.** Let $h_1>h_2$. The smaller semicircle is described by an angle $\theta$ between 0 and $\pi$:
$$s=h_2\sin\theta,\qquad y_2=-h_2\cos\theta .$$
Taking the positive root for $y_1$ gives
$$x(\theta)=\sqrt{h_1^2-h_2^2\sin^2\theta}-h_2\cos\theta,$$
$$\frac{dx}{d\theta}=h_2\sin\theta\left(1-\frac{h_2\cos\theta}{\sqrt{h_1^2-h_2^2\sin^2\theta}}\right).$$
Since $h_1>h_2$, the root exceeds $h_2|\cos\theta|$, and the derivative is positive. Thus $x$ rises steadily from $h_1-h_2$ to $h_1+h_2$, and each $p$ in this zone has one mode. The zone width is $2h_2$.

The negative root for $y_1$ gives the second zone. It follows from the first by changing the signs of $y_1$ and $y_2$ together, which maps $x$ to $-x$ and leaves $s$ unchanged. The widths and the mode radii of the two zones are therefore equal.

**Step 4: the stationary radius.** Because $dx/d\theta>0$, the derivative $ds/dx$ vanishes where $ds/d\theta=h_2\cos\theta=0$, that is, at $\theta=\pi/2$. There $s$ has its maximum $h_2$, so $w_3$ has its minimum:
$$\frac{\lambda}{\pi w_{30}^2}=h_2,\qquad \Delta p=2h_2=\frac{2\lambda}{\pi w_{30}^2}.$$
The minimum lies at $|x|=\sqrt{h_1^2-h_2^2}$.

**Step 5: the joint.** Let $h_1=h_2=h$. If $y_1$ and $y_2$ have equal signs, then $x=\pm2\sqrt{h^2-s^2}$, which gives
$$s=\sqrt{h^2-x^2/4},\qquad 0<|x|<2h .$$
As $x$ tends to 0 from either side, $s$ tends to $h$. This limit defines $w_{30}$ at the joint. If the signs are opposite, $x=0$ for every $s$ between 0 and $h$, so at the joint itself the matching conditions do not fix the radius. Each half of the range has the width $2h=2\lambda/(\pi w_{30}^2)$.

For the symmetric flat-flat cavity $h=1/(2L)$ and $p_c=1/L$. Then
$$s=\frac1{2L}\sqrt{1-(pL-1)^2}=\frac{\sqrt{pL(2-pL)}}{2L},$$
and $w_3^2=\lambda/(\pi s)$ is the formula stated at the start.

## Second derivation: bounded rays and the round-trip matrix

This route begins with rays. A zone is the set of lens powers for which rays stay bounded over repeated round trips, and the mode radius follows from the round-trip matrix.

**Step 1: the stability condition.** The matrix from mirror 1 to mirror 2 is
$$M=\begin{pmatrix}A&B\\C&D\end{pmatrix}=
\begin{pmatrix}A_2&B_2\\C_2&D_2\end{pmatrix}
\begin{pmatrix}1&0\\-p&1\end{pmatrix}
\begin{pmatrix}D_1&B_1\\C_1&A_1\end{pmatrix}.$$
The last factor is the path of arm 1 traversed from the mirror to the lens, for which $A_1$ and $D_1$ change places. The return path has the matrix $M$ with $A$ and $D$ exchanged, so half the trace of the round trip is
$$m=AD+BC=2AD-1 .$$
The eigenvalues of a real round-trip matrix of determinant 1 are distinct and of modulus 1 if $|m|<1$, which is taken as the stability condition. Using $BC=AD-1$,
$$1-m^2=4AD(1-AD)=-4ABCD .$$

**Step 2: the zone edges.** Multiplying out $M$ shows that each element is linear in $p$:
$$A=D_1B_2\left(\frac{C_1}{D_1}+\frac{A_2}{B_2}-p\right),\qquad
D=B_1D_2\left(\frac{A_1}{B_1}+\frac{C_2}{D_2}-p\right),$$
$$B=B_1B_2\left(\frac{A_1}{B_1}+\frac{A_2}{B_2}-p\right),\qquad
C=D_1D_2\left(\frac{C_1}{D_1}+\frac{C_2}{D_2}-p\right).$$
Measured from $p_c$, the zeros of $A$ and $D$ lie at $\pm(\sigma_1-\sigma_2)/2$, and those of $B$ and $C$ at $\pm(\sigma_1+\sigma_2)/2$. Whatever the signs of $\sigma_1$ and $\sigma_2$, the four zeros are $\pm x_i$ and $\pm x_o$ with
$$x_i=h_1-h_2,\qquad x_o=h_1+h_2 .$$
Therefore
$$1-m^2=\frac{4\,(x^2-x_i^2)(x_o^2-x^2)}{\sigma_1^2\sigma_2^2}.$$
This is positive for $x_i<|x|<x_o$. There are two zones, each of width $x_o-x_i=2h_2$.

**Step 3: the mode radius at the lens.** A beam that reproduces itself after a round trip with elements $a,b,c,d$ satisfies $b/q^2+(a-d)/q-c=0$. The discriminant is $(a+d)^2-4=-4(1-m^2)$, so
$$\frac{\lambda}{\pi w^2}=\frac{\sqrt{1-m^2}}{|b|}.$$
The round trip starts directly behind the lens and goes first to mirror 2. The path to mirror $i$ and back has equal diagonal elements $a_i=A_iD_i+B_iC_i$ and the upper right element $b_i=2B_iD_i$. The complete round trip therefore has
$$b=(a_1-pb_1)\,b_2+b_1a_2=b_1b_2\left(\frac{a_1}{b_1}+\frac{a_2}{b_2}-p\right).$$
Since $a_i/b_i=\mu_i$ and $b_i=2/\sigma_i$, this is $b=-4x/(\sigma_1\sigma_2)$. Inserting $b$ and $1-m^2$,
$$w_3^4=\frac{4\lambda^2}{\pi^2}\,\frac{x^2}{(x^2-x_i^2)(x_o^2-x^2)} .$$

**Step 4: the stationary radius.** With $X=x^2$, the inverse of the last fraction is
$$\frac{(X-x_i^2)(x_o^2-X)}{X}=x_i^2+x_o^2-X-\frac{x_i^2x_o^2}{X}
=(x_o-x_i)^2-\frac{(X-x_ix_o)^2}{X}.$$
For $x_i>0$ its maximum is $(x_o-x_i)^2$, reached at $X=x_ix_o$. Hence
$$w_{30}^2=\frac{2\lambda}{\pi(x_o-x_i)},\qquad
\Delta p=x_o-x_i=\frac{2\lambda}{\pi w_{30}^2}.$$

**Step 5: the joint.** For $h_1=h_2$ the inner edges merge, $x_i=0$, and the factor $x^2$ cancels:
$$w_3^4=\frac{4\lambda^2}{\pi^2(x_o^2-x^2)},\qquad 0<|x|<x_o .$$
The limit at $x\to0$ is $w_{30}^2=2\lambda/(\pi x_o)$, and each half of the range has the width $x_o=2\lambda/(\pi w_{30}^2)$.

In the symmetric flat-flat cavity $x_o=1/L$. At $p=1/L$ both $A$ and $D$ vanish, and the round-trip matrix is minus the unit matrix. Every $q$ then reproduces itself, so the radius at this point is again defined by the limit.

## From zone width to pump range

Both derivations continue with the same step. Heat is released uniformly in a rod of length $\ell$, radius $a$ and thermal conductivity $\Lambda$, and flows out radially. With a heat density $Q$ the temperature is $T(r)=T(0)-Qr^2/(4\Lambda)$. Let the index vary with temperature at the constant rate $\beta=dn/dT>0$, and let this be the sole source of the lens. The optical path then falls off as $\ell\beta Qr^2/(4\Lambda)$. A thin lens gives a fall of $pr^2/2$, so $p=\ell\beta Q/(2\Lambda)$.

If the fraction $\eta$ of the pump power becomes heat, $Q=\eta P/(\pi a^2\ell)$. The rod length cancels:
$$p=\frac{\kappa P}{\pi a^2},\qquad \kappa=\frac{\eta\beta}{2\Lambda}.$$
For constant $\kappa$, a zone of width $\Delta p$ corresponds to
$$\Delta P=\frac{\pi a^2}{\kappa}\,\frac{2\lambda}{\pi w_{30}^2}=\frac{2\lambda}{\kappa}\left(\frac a{w_{30}}\right)^2 .$$
The radius $a$ enters through the ratio $a/w_{30}$ alone. Keeping this ratio requires a new resonator for each rod: in the symmetric flat-flat cavity $L=\pi w_{30}^2/(2\lambda)$, so the arm length grows as $a^2$.

The same scaling holds if the mode radius is also limited. In the symmetric cavity, $w_3\le\tau w_{30}$ with $\tau>1$ requires $|x|\le x_o\sqrt{1-\tau^{-4}}$. The permitted pump powers are
$$\Delta P\left(1-\sqrt{1-\tau^{-4}}\right)\le P\le\Delta P\left(1+\sqrt{1-\tau^{-4}}\right),$$
and these limits are also independent of $a$ at fixed $a/w_{30}$.

## Worked values

**Cavity.** Take $\lambda$ = 1064 nm and $L$ = 0.5 m. The limiting radius at the joint is $w_{30}$ = 0.582 mm. Each zone is 2.00 m⁻¹ wide, and the joined range extends from 0 to 4.00 m⁻¹.

If one arm is lengthened to 0.6 m, the zones separate. Each is now 1.67 m⁻¹ wide, with an unstable gap of 0.333 m⁻¹ between them, and the stationary radius is 0.638 mm.

**Model rod.** The assumed parameters are $\eta$ = 0.3, $\beta$ = 10⁻⁵ K⁻¹ and $\Lambda$ = 10 W m⁻¹ K⁻¹. They give $\kappa$ = 1.50 × 10⁻⁷ m W⁻¹. For a chosen ratio $a/w_{30}$ = 1.5, one zone spans $\Delta P$ = 31.9 W. The symmetric cavity for three rods is then:

| $a$ (mm) | $w_{30}$ (mm) | $L$ (m) | Joined pump range, from 0 to (W) |
|---|---|---|---|
| 0.5 | 0.333 | 0.164 | 63.8 |
| 1 | 0.667 | 0.656 | 63.8 |
| 2 | 1.33 | 2.62 | 63.8 |

With the limit $\tau$ = 1.2, the permitted pump powers run from 8.95 W to 54.9 W for all three rods.

## What each route assumes

**Both routes** assume paraxial propagation, lossless arms described by real ray matrices, no truncation by apertures, and a thin, aberration-free lens at a fixed plane. The arms stay unchanged while $p$ varies, and $B_iD_i\ne0$ in both.

**The wavefront route** assumes that a mode is a Gaussian beam whose wavefront coincides with each end mirror. It requires no ray-stability criterion: the zone edges appear where the matched beam ceases to have a finite radius at the lens, except for the joint of equivalent arms, which appears where the matching conditions do not fix the radius.

**The ray-matrix route** assumes that stability means $|m|<1$, and that the mode is the Gaussian beam that reproduces its $q$ after one round trip. It does not impose a wavefront on the mirrors.

**The pump-range statement** assumes in addition uniform heating, radial heat flow, constant $\eta$, $\beta$ and $\Lambda$, a lens caused by the temperature dependence of the index alone, a zone at positive $p$, and a resonator redesigned to keep $a/w_{30}$ fixed.